# Reduced-Mass Law for the Translational Factor in Gas-Phase Adduct Formation, part 2

A gas-flow model of TiN growth must decide whether TiCl$_4$ and NH$_3$ travel separately or partly as the adduct TiCl$_4\cdot$NH$_3$. The donor D is NH$_3$, the acceptor A is TiCl$_4$, and the adduct is DA. Their masses are $m_D$, $m_A$ and $M=m_D+m_A$, and the reduced mass is $\mu=m_Dm_A/M$. The gas is dilute and non-degenerate, at temperature $T$ in a volume $V$; $k$ is Boltzmann's constant and $h=2\pi\hbar$ is Planck's constant. Masses are in u, lengths in nm and energies in eV.

With number densities $n_D$, $n_A$ of free molecules and $n_{DA}$ of adducts, the equilibrium constant is $K=n_{DA}/(n_Dn_A)$, and

$$K=F\;\frac{q_{{\rm int},DA}}{q_{{\rm int},D}\,q_{{\rm int},A}}\;e^{D_0/kT}.$$

Here $q_{{\rm int},i}$ is the internal partition function of species $i$, and $D_0>0$ is the binding energy counted between ground levels. A particle of mass $m$ has the thermal wavelength $\Lambda=h/\sqrt{2\pi mkT}$; $\Lambda_D$ is that of D, and $\Lambda_\mu$ belongs to the mass $\mu$. The translational factor is

$$\boxed{F=\Lambda_\mu^3=\left(\frac{h^2}{2\pi\mu kT}\right)^{3/2}\propto\mu^{-3/2}\quad\text{at fixed }T.}$$

It is the inverse of the number of thermally accessible states of free relative motion per unit volume. Adduct formation removes this motion. The derivation needs a vessel wide compared with the thermal wavelengths; hard walls 1 cm apart in all three directions change $F$ by only $2.6\times10^{-9}$ in relative terms.

For the example at 600 K, $kT=0.0517$ eV, $m_D=17.031$ u, $m_A=189.667$ u, $\mu=15.628$ u, $\Lambda_D=0.01727$ nm and $F=5.860\times10^{-6}$ nm$^3$.

The computed results also list a test of the law

$$\frac{x}{(N_D-x)(N_A-x)}=z ,$$

where $x$ is the number of adducts, $N_D$ and $N_A$ are the total numbers of donors and acceptors, free or bound, and $z=K/V$.

### What replaces it: a pair of point particles

The lost relative motion turns into internal motion of the adduct, and this also depends on $\mu$. Take two structureless particles bound by a spring of force constant $\kappa$ at the distance $R$. The bound pair rotates and vibrates. Both motions are treated classically, and energies are counted from the bottom of the well.

The rotor has moment of inertia $I=\mu R^2$ and energy $p_\theta^2/2I+p_\phi^2/(2I\sin^2\theta)$. The two momentum integrals give $\sqrt{2\pi IkT}$ and $\sqrt{2\pi IkT}\sin\theta$, and the integral of $\sin\theta$ over the angles is $4\pi$. Hence

$$q_{\rm rot}=\frac{4\pi\cdot2\pi IkT}{h^2}=\frac{8\pi^2\mu R^2kT}{h^2}.$$

For the oscillator the momentum integral is $\sqrt{2\pi\mu kT}$ and the integral over the displacement is $\sqrt{2\pi kT/\kappa}$:

$$q_{\rm vib}=\frac1h\sqrt{2\pi\mu kT}\,\sqrt{\frac{2\pi kT}{\kappa}} .$$

Multiply the three factors:

$$F\,q_{\rm rot}\,q_{\rm vib}
=\frac{h^3}{(2\pi\mu kT)^{3/2}}\cdot\frac{8\pi^2\mu R^2kT}{h^2}\cdot\frac{\sqrt{2\pi\mu kT}}{h}\sqrt{\frac{2\pi kT}{\kappa}} .$$

The powers of $h$ are $3-2-1=0$. The powers of $\mu$ are $-\tfrac32+1+\tfrac12=0$. The remaining constants give $8\pi^2/(2\pi)=4\pi$, so

$$F\,q_{\rm rot}\,q_{\rm vib}=4\pi R^2\sqrt{\frac{2\pi kT}{\kappa}} .$$

The right side is the volume of a spherical shell of radius $R$ whose thickness is set by the thermal motion of the bond. In the classical limit the equilibrium constant of this pair does not depend on mass at all, although its translational factor varies as $\mu^{-3/2}$.

The shell volume can be compared with the configuration integral, which makes no split into rotation and vibration. With $r=R+y$, and with the lower limit extended to $-\infty$ because the bond width is much smaller than $R$,

$$\int4\pi r^2e^{-\kappa(r-R)^2/2kT}dr
=4\pi\sqrt{\frac{2\pi kT}{\kappa}}\left(R^2+\frac{kT}{\kappa}\right).$$

The linear term $2Ry$ averages to zero, and $y^2$ averages to $kT/\kappa$. The product of separate factors lacks the relative correction $kT/(\kappa R^2)$, because the rotor was given a fixed bond length.

For $R=0.23$ nm, $\kappa=100$ N/m and 600 K, the product is $1.516606\times10^{-2}$ nm$^3$ for $\mu=15.628$ u. It has the same value for $\mu=18.133$ u, the reduced mass with ND$_3$. The configuration integral is $1.518981\times10^{-2}$ nm$^3$. It is larger by $1.57\times10^{-3}$ relative to the product, which agrees with $kT/(\kappa R^2)=1.566\times10^{-3}$. All these values are classical. For this spring and the NH$_3$ reduced mass, $\hbar\omega/kT\approx0.79$ at 600 K, and a quantum treatment of the vibration would lower the product by roughly $(\hbar\omega/kT)^2/24\approx0.026$ in relative terms. That is more than the difference just discussed, and it depends slightly on mass.

### Many atoms

The cancellation holds for polyatomic molecules too. In classical mechanics each atom $i$ contributes a momentum integral $(2\pi m_ikT)^{3/2}/h^3$, whatever forces act on it, because the potential energy depends on positions alone. The atoms in DA are the atoms in D and A together. The same momentum integrals therefore stand in the numerator and the denominator of $K$, and they cancel. What remains are integrals of $e^{-U/kT}$ over positions. They contain no masses if the potential energy $U$ is the same for all isotopes.

Replacing NH$_3$ by ND$_3$ shows the difference between $F$ and $K$. The reduced mass rises from 15.628 to 18.133 u, and

$$\frac{F({\rm ND_3})}{F({\rm NH_3})}=\left(\frac{18.133}{15.628}\right)^{-3/2}=0.800 .$$

With the rigid geometry described below, the ratio of rotational factors changes by a further factor of 0.385. In the classical limit the vibrational ratio would have to change by $1/(0.800\times0.385)\approx3.25$ to restore a mass-free $K$. An isotope effect on $K$ at a fixed potential surface is thus a quantum effect. It cannot be estimated from the translational factor.

### The internal factors of a real adduct

Three kinds of internal factor are needed. The electronic factor is set to one, since all three molecules are taken as closed-shell species in their ground states.

For the rotation of a nonlinear molecule, let $J_1,J_2,J_3$ be the angular momenta about its principal axes. With Euler angles $\theta,\phi,\psi$, the angular velocities about these axes are

$$\omega_1=\dot\theta\sin\psi-\dot\phi\sin\theta\cos\psi,\quad
\omega_2=\dot\theta\cos\psi+\dot\phi\sin\theta\sin\psi,\quad
\omega_3=\dot\psi+\dot\phi\cos\theta .$$

The momentum conjugate to each angle is the sum of $J_i$ times the derivative of $\omega_i$ with respect to the velocity of that angle:

$$p_\theta=J_1\sin\psi+J_2\cos\psi,\qquad p_\psi=J_3,$$
$$p_\phi=-J_1\sin\theta\cos\psi+J_2\sin\theta\sin\psi+J_3\cos\theta .$$

The determinant of this transformation has magnitude $\sin\theta(\sin^2\psi+\cos^2\psi)=\sin\theta$. The energy is $\sum J_i^2/2I_i$, so the momentum integrals give $\prod_i\sqrt{2\pi I_ikT}$. The angles contribute $\int\sin\theta\,d\theta\,d\phi\,d\psi=8\pi^2$. With $h=2\pi\hbar$,

$$q_{\rm rot}=\frac{8\pi^2}{\sigma h^3}\prod_{i=1}^3\sqrt{2\pi I_ikT}
=\frac{\sqrt\pi}{\sigma}\prod_{i=1}^3\sqrt{\frac{2I_ikT}{\hbar^2}} .$$

The symmetry number $\sigma$ is the number of rotations that carry the molecule into itself. It removes orientations that differ by an exchange of identical nuclei.

For the vibrations, count the modes. Nonlinear molecules with $N_1$ and $N_2$ atoms have $3N_1-6$ and $3N_2-6$ modes, and the adduct has $3(N_1+N_2)-6$. The difference is six: three lost translations and three lost rotations become six vibrations. A mode of frequency $\omega$, with energies counted from its ground level, contributes the geometric series

$$\sum_{v=0}^\infty e^{-v\hbar\omega/kT}=\frac1{1-e^{-\hbar\omega/kT}} .$$

All other modes are assumed to be unchanged by the binding. This is a rough assumption for TiCl$_4$, which changes its shape on binding and has five soft bending modes near 115 to 135 cm$^{-1}$: at 600 K a shift of all five by 20 % would multiply $K$ by about 2.6 if they soften and by about 0.46 if they stiffen.

### NH$_3$ and TiCl$_4$ at 600 K

Take 1 Torr of NH$_3$, in excess over TiCl$_4$, in a gas of total pressure 10 Torr. The number density of ammonia is $n_D=p_D/kT=1.609\times10^{-5}$ nm$^{-3}$. Since $n_{DA}/n_A=n_DK$, the translational part of this ratio is

$$n_DF=1.609\times10^{-5}\times5.860\times10^{-6}=9.43\times10^{-11}.$$

To offset this number alone, a binding energy of

$$-kT\ln(n_DF)=0.0517\times23.08\ {\rm eV}\approx1.19\ {\rm eV}$$

would be required. If the mass of ammonia were used for $\mu$, $F$ would come out as 0.879 of its true value. This error of 12 % corresponds to less than 0.01 eV.

The internal factors are estimated from a rough rigid model. The Ti–Cl, Ti–N and N–H bonds are 0.22, 0.23 and 0.10 nm long. TiCl$_4$ is tetrahedral. In the adduct the five ligands form a trigonal bipyramid with NH$_3$ at an apex, and the N–H bonds make 68° with the threefold axis. The symmetry numbers are 12 for TiCl$_4$ and 3 for both NH$_3$ and the adduct. Then

$$\frac{q_{{\rm rot},DA}}{q_{{\rm rot},D}\,q_{{\rm rot},A}}=\frac{8.583\times10^5}{193.3\times1.779\times10^5}=0.025 .$$

For ammonia, the lightest rotor, a sum over quantum levels gives 194.2 instead of 193.3, so the classical formula is adequate here.

The six new modes are all given an assumed wavenumber of 200 cm$^{-1}$, and together they contribute 327. Rotation and vibration multiply to 8.2, which lowers the offsetting energy from 1.19 eV to about 1.1 eV. With these inputs the internal motion recovers about a tenth of the translational penalty. This share depends on the uniform wavenumber. Two of the six modes are rocking motions of NH$_3$, whose small moment of inertia can make them much stiffer. If these two had 600 cm$^{-1}$, the vibrational factor would be about 82, the product with rotation about 2.0 and the recovered share only about 3 %. The adduct ratio estimated next would then be smaller by a factor of four.

With an assumed binding energy of 0.8 eV the Boltzmann factor is $5.2\times10^6$, and

$$\frac{n_{DA}}{n_A}\approx9.43\times10^{-11}\times8.2\times5.2\times10^6\approx4\times10^{-3}.$$

At this temperature the model leaves most of the TiCl$_4$ unbound.

The estimate is much less certain than $F$. A change of 0.1 eV in the binding energy changes it by $e^{0.1/0.0517}\approx7$. The soft modes matter as well. Write $y=\hbar\omega/kT$. Halving all six wavenumbers multiplies the vibrational factor by

$$\left(\frac{1-e^{-y}}{1-e^{-y/2}}\right)^6=(1+e^{-y/2})^6\approx33 .$$

Here $1/(1-e^{-y})=327^{1/6}\approx2.62$, so $e^{-y/2}\approx0.79$. This treats all six modes as harmonic. The twist of NH$_3$ about the Ti–N bond is better described as a hindered rotation at both wavenumbers. With a threefold cosine barrier matched to the harmonic wavenumber it contributes about 3.1 instead of 2.6 at 200 cm$^{-1}$ and about 4.3 instead of 4.7 at 100 cm$^{-1}$, so the factor for halving falls to about 26. The mass in $F$ is known to several digits, while the uncertainty of the internal factors and of $D_0$ leaves even the order of magnitude of $n_{DA}/n_A$ open.

### Beside a real reactor

TiN films can be deposited from these two gases at temperatures of several hundred degrees Celsius and pressures of the order of a Torr, so the chosen conditions are of a realistic size. The geometry, wavenumber and binding energy are round model inputs. A real reactor breaks the assumption of a single temperature, because the gas may enter much cooler than the heated surface.

Consider 400 K, with the ammonia pressure and all molecular parameters held fixed. At constant pressure $n_D\propto T^{-1}$, so $n_DF\propto T^{-5/2}$ and rises by $1.5^{5/2}\approx2.8$. The rotational ratio varies as $T^{-3/2}$ and rises by 1.8. The vibrational factor falls from 327 to about 55, a factor of 0.17. The Boltzmann factor rises by $e^{0.5\times0.8/0.0517}\approx2300$. Together these give

$$2.8\times1.8\times0.17\times2300\approx2\times10^3 ,$$

and $n_{DA}/n_A$ becomes about 8. With these inputs the adduct dominates in the cool gas and is a minor species in the hot gas. The first half of this statement is sensitive to the binding energy: at 400 K a change of 0.1 eV changes the ratio by a factor of about 18. With 0.7 eV instead of 0.8 eV the ratio would be about 0.4, and most of the TiCl$_4$ would be unbound in the cool gas too.

Equilibrium itself may also fail. The adduct can lose HCl, bind a second NH$_3$, condense as a solid in cool parts of the reactor or react at the surface, and the residence time may be too short for the equilibrium to be reached. None of these processes is contained in $K$.

### Where the law for $F$ fails

Three conditions entered the derivation of $F$ and its use in $K$, and each can be sized for the example.

- **Non-degenerate gas.** The measure is $n_D\Lambda_D^3=8\times10^{-11}$, which is negligible. Light particles at low temperature and high density would violate it.
- **Wide vessel.** The wall correction in a 1 cm gap is at most $2.6\times10^{-9}$ relative to $F$. The power law would be lost if the width open to the molecular centre approached the thermal wavelength. For these molecules that wavelength is far smaller than the molecules themselves, so in a narrow pore molecular size and wall forces matter first.
- **Dilute gas.** With an assumed contact distance of 0.5 nm, the fraction of the volume closed to a molecular centre by all other molecules at 10 Torr is $8\times10^{-5}$. This gauges the effect of molecular size; attraction between unbound molecules is not included.

A further condition concerns the adduct. It must be bound strongly enough to be counted as a species. If $D_0$ is comparable with $kT$, bound pairs and passing pairs are not clearly separated, and $K$ depends on where the line is drawn. The factor $F$ keeps its value, but the internal partition function that multiplies it loses its clear definition.

For the calculation that opened this notebook, the translational factor takes the reduced mass. A change of isotope then requires the rotational and vibrational factors to be recalculated along with it, and also $D_0$, which is counted between ground levels and therefore shifts with the zero-point energies. The numerical output lists the main values at 600 K.

## Computed results

```
Temperature: 600 K; kT: 0.05170 eV
NH3 pressure: 1.0 Torr; total: 10.0 Torr
Mass of NH3: 17.031 u
Mass of TiCl4: 189.667 u
Mass of adduct: 206.698 u
Reduced mass, NH3 pair: 15.628 u
Thermal wavelength of NH3: 0.017270 nm
Thermal wavelength of TiCl4: 0.005175 nm
Thermal wavelength of adduct: 0.004957 nm
Thermal wavelength of reduced mass: 0.018029 nm
F from formula: 5.86043e-06 nm^3
F from periodic level sums: 5.86043e-06 nm^3
Box length in level sums: 20 nm
Relative change of F by hard walls in that box: 1.313e-03
Fitted power of reduced mass: -1.500000
Fitted power of total mass: 0.000000 (magnitude)
Fitted power of temperature: -1.500000
F for masses 20 u and 20 u: 1.14491e-05 nm^3
F for masses 12 u and 60 u: 1.14491e-05 nm^3
Canonical test, N_D, N_A, 1/z: 6000, 4000, 3000
Mean adduct number, full sum: 2228.090
Adduct number, mass-action law: 2227.998
NH3 number density: 1.60942e-05 nm^-3
Translational part of n_DA/n_A: 9.4319e-11
Energy offsetting translation alone: 1.1936 eV
F with NH3 mass used for mu, over true F: 0.8790
Mass of ND3: 20.049 u; reduced mass: 18.133 u
F ratio, ND3 over NH3: 0.8001
Rotational factor ratio, ND3 over NH3: 0.3847
Classical pair: R 0.23 nm, force constant 100 N/m
Pair product, NH3 reduced mass: 1.516606e-02 nm^3
Pair product, ND3 reduced mass: 1.516606e-02 nm^3
Pair configuration integral: 1.518981e-02 nm^3
Pair correction kT/(force constant R^2): 1.566e-03
Model bonds Ti-Cl, Ti-N, N-H: 0.22, 0.23, 0.10 nm
Model N-H tilt from threefold axis: 68 degrees
Rotational q of NH3: 193.3; level sum: 194.2
Rotational q of TiCl4: 1.779e+05; adduct: 8.583e+05
Rotational ratio: 0.0250
Assumed soft-mode wavenumber: 200 cm^-1
Vibrational ratio, six modes: 327.1
Rotational times vibrational ratio: 8.17
Offsetting energy with rotation and vibration: 1.0850 eV
Assumed binding energy: 0.8 eV; Boltzmann factor: 5.245e+06
Estimated n_DA/n_A with all factors: 4.04e-03
Degeneracy measure n Lambda^3 of NH3: 8.29e-11
Relative wall correction to F, 1 cm gap: 2.62e-09
Assumed contact distance: 0.5 nm
Excluded volume fraction at total pressure: 8.43e-05
```

No electronic-structure calculation enters these numbers: the atomic masses are tabulated values, and the geometry, the soft-mode wavenumber and the binding energy are assumed inputs.
